# Hartree-Fock compression of impurity charge states in the Haldane-Anderson model: verification in Python

```python
"""
Haldane-Anderson impurity in Hartree-Fock: result under test.
Ten spin-orbitals (energy E_d, pair repulsion U) hybridise with flat bands
at g < |energy| < W, with strength Delta = pi V^2 rho.  If U*max|chi| < 1,
all ten addition energies E(p+1)-E(p) lie in the gap 2g, and their spacing is
the double integral over fillings f_j, f_k of U z_j z_k / S, where
  Z = d weight of the gap level, chi = d(occupation)/d(orbital energy),
  s = U|chi|, z = Z/(1-s), S = 1 + sum s/(1-s).
All energies are in eV, measured from midgap.
"""
import math
import numpy as np
from scipy.optimize import brentq, root

N_ORB = 10
U = 5.0
GAP = 1.0
g = GAP / 2
W = 10.0
DELTA = 3.0
E_D = -22.5

# Quadrature on the half line y > 0 for vertical contours through the gap
x_leg, w_leg = np.polynomial.legendre.leggauss(200)
Y = 2.0 * (1 + x_leg) / (1 - x_leg)
WY = w_leg * 4.0 / (1 - x_leg) ** 2


class Host:
    """One impurity orbital coupled to the two flat bands."""

    def __init__(self, delta):
        self.d = delta / math.pi
        self.contours = {}
        for mu in (-0.6 * g, 0.6 * g):
            zc = mu + 1j * Y
            sigma = self.d * (np.log(zc + W) - np.log(zc + g)
                              + np.log(zc - g) - np.log(zc - W))
            self.contours[mu] = zc - sigma

    def orbital(self, energy):
        """Gap level, Z, then for the EMPTY gap level: occupation, its
        energy derivative; then dZ/dE and the band energy shift."""
        d = self.d

        def mismatch(t):
            w = g * math.tanh(t)
            return w + d * (2 * t - math.log((W + w) / (W - w))) - energy

        t = brentq(mismatch, -60, 60, xtol=1e-14, rtol=1e-14)
        omega = g * math.tanh(t)
        up = 2 * g / (math.exp(2 * t) + 1)      # distance to conduction edge
        down = 2 * g / (1 + math.exp(-2 * t))   # distance to valence edge
        slope = -d * (1 / up + 1 / down - 1 / (W + omega) - 1 / (W - omega))
        curve = -d * (1 / up**2 - 1 / down**2
                      + 1 / (W + omega)**2 - 1 / (W - omega)**2)
        Z = 1 / (1 - slope)
        dZ = Z**3 * curve
        mu = 0.6 * g if omega < 0 else -0.6 * g
        D = self.contours[mu] - energy
        G = 1 / D
        n = 0.5 + WY @ G.real / math.pi
        chi = WY @ (G * G).real / math.pi
        grand = (energy - mu) / 2 - 0.5 \
            - WY @ np.log(np.abs(D) / np.sqrt(Y**2 + 1)) / math.pi
        if omega < 0:                            # contour includes the level
            return omega, Z, n - Z, chi - dZ, dZ, grand + mu - omega
        return omega, Z, n, chi, dZ, grand


def hartree_fock(host, e_d, filling, mult, start=None):
    """Self-consistent solution for classes of orbitals with given gap-level
    filling and multiplicity (a class of multiplicity 0 is a probe)."""
    f = np.array(filling, float)
    m = np.array(mult, float)
    E = np.zeros(len(f)) if start is None else np.array(start, float)
    for _ in range(300):
        q = np.array([host.orbital(e) for e in E]).T
        n = q[2] + f * q[1]
        chi = q[3] + f * q[4]
        n_tot = m @ n
        res = E - e_d - U * (n_tot - n)
        if np.max(np.abs(res)) < 1e-10:
            break
        jac = np.diag(1 + U * chi) - U * np.outer(np.ones(len(f)), m * chi)
        step = np.linalg.solve(jac, -res)
        E = E + step * min(1.0, 1.0 / np.max(np.abs(step)))
    else:
        raise RuntimeError("Hartree-Fock did not converge")
    total = m @ (q[5] + f * q[0]) - U / 2 * (n_tot**2 - m @ n**2)
    return dict(E=E, omega=q[0], Z=q[1], n=n, chi=chi, n_tot=n_tot,
                total=total, m=m)


def charge_states(host, e_d):
    return [hartree_fock(host, e_d, [1, 0], [p, N_ORB - p])
            for p in range(N_ORB + 1)]


def pair_interaction(sol, j, k):
    s = -U * sol["chi"]
    S = 1 + sol["m"] @ (s / (1 - s))
    z = sol["Z"] / (1 - s)
    return U * z[j] * z[k] / S


def band_points(count, shape):
    """Discrete band energies and squared couplings, valence band first."""
    half = (W - g) / 2
    v2_band = DELTA / math.pi * (W - g)
    if shape == "flat":
        x, w = np.polynomial.legendre.leggauss(count)
        w = w / 2
    else:                                        # square-root band edges
        th = np.arange(1, count + 1) * math.pi / (count + 1)
        x, w = np.cos(th), 2 / (count + 1) * np.sin(th)**2
    centre = (W + g) / 2
    eps = np.concatenate([half * x - centre, half * x + centre])
    return eps, v2_band * np.concatenate([w, w])


def diagonalise(eps, v2, energy):
    h = np.diag(np.append(eps, energy))
    h[-1, :-1] = h[:-1, -1] = np.sqrt(v2)
    vals, vecs = np.linalg.eigh(h)
    return vals, vecs[-1]**2


def matrix_hartree_fock(eps, v2, p, guess):
    """Total energy from the Hamiltonian itself, by diagonalisation."""
    nv = len(eps) // 2
    m = np.array([p, N_ORB - p], float)
    valence = np.sum(eps[:nv])

    def orbitals(E):
        occ, one_body = [], []
        for e, count in zip(E, (nv + 1, nv)):
            vals, weight = diagonalise(eps, v2, e)
            n = np.sum(weight[:count])
            occ.append(n)
            one_body.append(np.sum(vals[:count]) - e * n - valence)
        return np.array(occ), np.array(one_body)

    def residual(E):
        n, _ = orbitals(E)
        return E - E_D - U * (m @ n - n)

    sol = root(residual, guess, tol=1e-12)
    assert np.max(np.abs(residual(sol.x))) < 1e-7
    n, band = orbitals(sol.x)
    nt = m @ n
    return m @ band + E_D * nt + U / 2 * (nt**2 - m @ n**2)


host = Host(DELTA)

# One orbital: closed forms against diagonalisation
eps_flat, v2_flat = band_points(80, "flat")
for e_test in (-1.3, 0.7):
    om, Zt, n_empty, _, _, shift = host.orbital(e_test)
    vals, weight = diagonalise(eps_flat, v2_flat, e_test)
    assert abs(vals[80] - om) < 1e-7
    assert abs(weight[80] - Zt) < 1e-6
    assert abs(np.sum(weight[:80]) - n_empty) < 1e-6
    assert abs(np.sum(vals[:80]) - np.sum(eps_flat[:80]) - shift) < 1e-6

# Condition for a unique solution (chi is linear in the filling)
scan = np.array([host.orbital(e) for e in np.linspace(-15, 15, 301)])
s_max = U * max(np.max(-scan[:, 3]), np.max(-scan[:, 3] - scan[:, 4]))
assert s_max < 1

# All charge states
states = charge_states(host, E_D)
energy = np.array([s["total"] for s in states])
levels = np.diff(energy)
spacing = np.diff(levels)
assert np.all(np.abs(levels) < g) and np.all(spacing > 0)
assert np.max(spacing) < U / 20
n_d = np.array([s["n_tot"] for s in states])
assert abs(n_d[-1] - n_d[0]) < 1

# Total energies against the diagonalised Hamiltonian
energy_error = 0.0
for p in (2, 5, 9):
    direct = matrix_hartree_fock(eps_flat, v2_flat, p, states[p]["E"])
    energy_error = max(energy_error, abs(direct - energy[p]))
assert energy_error < 1e-5

# Ten separate orbitals, random starts: the same solution is reached
rng = np.random.default_rng(4)
for _ in range(5):
    free = hartree_fock(host, E_D, [1]*5 + [0]*5, [1]*10,
                        rng.uniform(-4, 4, 10))
    assert np.allclose(free["E"], np.repeat(states[5]["E"], 5), atol=1e-7)

# Addition energy as the integral of the gap level over its filling
xq, wq = np.polynomial.legendre.leggauss(12)
xq, wq = (xq + 1) / 2, wq / 2
janak = sum(w * hartree_fock(host, E_D, [1, 0, f], [3, 6, 1])["omega"][2]
            for f, w in zip(xq, wq))
assert abs(janak - levels[3]) < 1e-5

# Response formulas against finite differences, all levels half filled
half = hartree_fock(host, E_D, [0.5]*3, [1, 1, 8])
h = 1e-3
plus = hartree_fock(host, E_D, [0.5, 0.5 + h, 0.5], [1, 1, 8])
minus = hartree_fock(host, E_D, [0.5, 0.5 - h, 0.5], [1, 1, 8])
slope_fd = (plus["omega"] - minus["omega"]) / (2 * h)
Z0, s0 = half["Z"][0], -U * half["chi"][0]
u_equal = U * Z0**2 / ((1 - s0) * (1 + (N_ORB - 1) * s0))
u_self = -(N_ORB - 1) * s0 * u_equal
assert abs(slope_fd[0] - u_equal) < 1e-5
assert abs(slope_fd[1] - u_self) < 1e-5

# Spacing as a double integral over two fillings
xq, wq = np.polynomial.legendre.leggauss(10)
xq, wq = (xq + 1) / 2, wq / 2
u_path = u_dilution = 0.0
for fj, wj in zip(xq, wq):
    for fk, wk in zip(xq, wq):
        sol = hartree_fock(host, E_D, [1, 0, fj, fk], [4, 4, 1, 1])
        u_path += wj * wk * pair_interaction(sol, 2, 3)
        u_dilution += wj * wk * U * sol["Z"][2] * sol["Z"][3]
assert abs(u_path - spacing[4]) < 1e-5

# No hybridisation: addition energies from the atomic total energy
p_all = np.arange(N_ORB + 1)


def atomic_levels(e_d):
    return np.diff(e_d * p_all + U * p_all * (p_all - 1) / 2)


atom_count = int(np.sum(np.abs(atomic_levels(E_D)) < g))
E_D2 = -20.0
atom_count2 = int(np.sum(np.abs(atomic_levels(E_D2)) < g))
assert atom_count <= 1 and atom_count2 <= 1

# Shifted orbital energy
levels2 = np.diff([s["total"] for s in charge_states(host, E_D2)])
mean_shift = np.mean(levels2 - levels)
assert 0 < mean_shift < 0.2 * (E_D2 - E_D)

# Stronger hybridisation compresses further
delta_list = (3.0, 4.0, 6.0)
spreads = []
for dl in delta_list:
    e = np.array([s["total"] for s in charge_states(Host(dl), E_D)])
    spreads.append(np.diff(e)[-1] - np.diff(e)[0])
assert spreads[0] > spreads[1] > spreads[2]

# Square-root band edges with the same total coupling
root_levels = []
for count in (60, 90):
    eps_r, v2_r = band_points(count, "root")
    # valence points must be the lowest ones; order inside a band is free
    e = [matrix_hartree_fock(eps_r, v2_r, p, states[p]["E"])
         for p in range(N_ORB + 1)]
    root_levels.append(np.diff(e))
root_change = np.max(np.abs(root_levels[1] - root_levels[0]))
assert root_change < 0.01
root_inside = int(np.sum(np.abs(root_levels[1]) < g - 0.02))
assert root_inside >= 4


def row(values, digits=3):
    return " ".join(f"{v:.{digits}f}" for v in values)


print(f"Gap: {GAP:.1f} eV; outer band edge W: {W:.1f} eV")
print(f"U: {U:.1f} eV; Delta: {DELTA:.1f} eV; E_d: {E_D:.1f} eV")
print(f"Spin-orbitals: {N_ORB}")
print(f"Largest U|chi|: {s_max:.3f}")
print("Addition energies p=0->1 to 4->5 (eV):", row(levels[:5]))
print("Addition energies p=5->6 to 9->10 (eV):", row(levels[5:]))
print("Spacings, first five (eV):", row(spacing[:5], 4))
print("Spacings, last four (eV):", row(spacing[5:], 4))
print(f"Mean spacing: {np.mean(spacing):.4f} eV")
print(f"U / mean spacing: {U / np.mean(spacing):.1f}")
print(f"Spread of all addition energies: {levels[-1]-levels[0]:.3f} eV")
print(f"Smallest distance to a band edge: {g-np.max(np.abs(levels)):.3f} eV")
print("d electrons at p=0, 5, 10:", row(n_d[[0, 5, 10]]))
s5 = states[5]
print("p=5, filled and empty orbitals:")
print("  effective energies E_i (eV):", row(s5["E"]))
print("  gap levels (eV):", row(s5["omega"]))
print("  d weight Z of gap level:", row(s5["Z"]))
print("  d occupation n_i:", row(s5["n"]))
print("All gap levels half filled:")
print(f"  Z: {Z0:.4f}; s = U|chi|: {s0:.4f}")
print(f"  U Z^2: {U*Z0**2:.4f} eV")
print(f"  1/(1-s): {1/(1-s0):.3f}; 1/(1+9s): {1/(1+9*s0):.4f}")
print(f"  U_eff, formula: {u_equal:.5f} eV")
print(f"  U_eff, finite difference: {slope_fd[0]:.5f} eV")
print(f"  self term, formula: {u_self:.5f} eV")
print(f"  self term, finite difference: {slope_fd[1]:.5f} eV")
print("Spacing E(6)-2E(5)+E(4):")
print(f"  total energies: {spacing[4]:.6f} eV")
print(f"  double integral: {u_path:.6f} eV")
print(f"  dilution alone, mean U Z_j Z_k: {u_dilution:.4f} eV")
print(f"Addition energy 3->4, total energies: {levels[3]:.6f} eV")
print(f"Addition energy 3->4, filling integral: {janak:.6f} eV")
print(f"Largest error against diagonalisation: {energy_error:.1e} eV")
print(f"Atomic levels in gap, E_d={E_D:.1f} eV: {atom_count}")
print(f"Atomic levels in gap, E_d={E_D2:.1f} eV: {atom_count2}")
print(f"First, last level at E_d={E_D2:.1f} eV (eV):",
      row(levels2[[0, -1]]))
print(f"Mean level shift for {E_D2-E_D:.1f} eV shift of E_d: "
      f"{mean_shift:.3f} eV")
for dl, sp in zip(delta_list, spreads):
    print(f"Spread at Delta={dl:.1f} eV: {sp:.3f} eV")
print("Square-root edges, first five levels (eV):", row(root_levels[1][:5]))
print("Square-root edges, last five levels (eV):", row(root_levels[1][5:]))
print(f"  levels over 0.02 eV inside the gap: {root_inside}")
print(f"  change from 60 to 90 points per band: {root_change:.4f} eV")
print("every check passed")
```

Running it gives:

```
Gap: 1.0 eV; outer band edge W: 10.0 eV
U: 5.0 eV; Delta: 3.0 eV; E_d: -22.5 eV
Spin-orbitals: 10
Largest U|chi|: 0.728
Addition energies p=0->1 to 4->5 (eV): -0.304 -0.274 -0.228 -0.158 -0.058
Addition energies p=5->6 to 9->10 (eV): 0.058 0.158 0.228 0.274 0.304
Spacings, first five (eV): 0.0301 0.0458 0.0705 0.1001 0.1151
Spacings, last four (eV): 0.1001 0.0705 0.0458 0.0301
Mean spacing: 0.0676 eV
U / mean spacing: 74.0
Spread of all addition energies: 0.608 eV
Smallest distance to a band edge: 0.196 eV
d electrons at p=0, 5, 10: 4.844 5.000 5.156
p=5, filled and empty orbitals:
  effective energies E_i (eV): -1.103 1.103
  gap levels (eV): -0.224 0.224
  d weight Z of gap level: 0.179 0.179
  d occupation n_i: 0.721 0.279
All gap levels half filled:
  Z: 0.2160; s = U|chi|: 0.6039
  U Z^2: 0.2334 eV
  1/(1-s): 2.524; 1/(1+9s): 0.1554
  U_eff, formula: 0.09155 eV
  U_eff, finite difference: 0.09155 eV
  self term, formula: -0.49757 eV
  self term, finite difference: -0.49757 eV
Spacing E(6)-2E(5)+E(4):
  total energies: 0.115111 eV
  double integral: 0.115111 eV
  dilution alone, mean U Z_j Z_k: 0.2125 eV
Addition energy 3->4, total energies: -0.157670 eV
Addition energy 3->4, filling integral: -0.157670 eV
Largest error against diagonalisation: 6.4e-11 eV
Atomic levels in gap, E_d=-22.5 eV: 0
Atomic levels in gap, E_d=-20.0 eV: 1
First, last level at E_d=-20.0 eV (eV): -0.260 0.336
Mean level shift for 2.5 eV shift of E_d: 0.078 eV
Spread at Delta=3.0 eV: 0.608 eV
Spread at Delta=4.0 eV: 0.418 eV
Spread at Delta=6.0 eV: 0.233 eV
Square-root edges, first five levels (eV): -0.537 -0.512 -0.456 -0.337 -0.129
Square-root edges, last five levels (eV): 0.129 0.337 0.456 0.512 0.537
  levels over 0.02 eV inside the gap: 6
  change from 60 to 90 points per band: 0.0000 eV
every check passed
```
